**Noise temperature of an ideal thermionic Schottky diode**

The program tests $T_n=(T/2)(1+e^{-V/\theta})$, where $T_n=S/(4k_Bg)$, $S$ is the one-sided current noise density, $g=dI/dV$, $\theta=k_BT$ and $V$ is the forward junction voltage with unit charge. It asserts the thermionic flux against a momentum-space integral, and the variance $f(1-f)$ per wave packet against the number variance of free fermions on a ring. Noise integrals combined with finite-difference conductances reproduce the formula with a largest relative error of 2.1e-07; a degenerate case follows the more general rule $T_n=(T/2)[1+g(0)/g(V)]$. A master equation for a capacitor across the diode gives a voltage variance, in units of $\theta/C$, of 1.0000 at zero bias and 0.5050 at $V=5\theta$, where the formula gives 0.5034. Further assertions cover the linear tunnel junction, the circuit with series resistance and its minimum, the image-force ideality factor and the WKB exponent. For a rough model of a nickel monosilicide contact on n-type silicon at 300 K, the output shows $T_n$ falling from 300 K at zero bias to 150.1 K at 0.2 V. It also sizes the neglected effects: at 0.2 V the image force alone gives about 153 K and tunnelling alone about 152 K.

## Numerical check

```python
"""
Result under test: an ideal thermionic Schottky diode has noise temperature
    Tn = S/(4 kB g) = (T/2) (1 + exp(-V/theta)),   theta = kB T (e = 1),
so Tn = T at zero bias and Tn -> T/2 under strong forward bias.
S: one-sided current noise density; g = dI/dV: differential conductance;
V: junction voltage, forward positive; phi: barrier above metal Fermi level.
Dimensionless tests use theta = mass = hbar = e = 1. The device example is in
SI internally and is printed in engineering units.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.optimize import minimize_scalar


def fermi(x):
    return 1.0 / (np.exp(x) + 1.0)


def integrate(function, low, high):
    return quad(function, low, high, epsabs=0, epsrel=1e-11, limit=300)[0]


# ---- Thermionic flux from its momentum-space definition
phi_test = 12.0
flux_k = dblquad(lambda kp, kz: kp * kz * fermi(phi_test + (kp**2 + kz**2) / 2)
                 / (2 * np.pi**2), 0, 9, 0, 9, epsabs=0, epsrel=1e-8)[0]
flux_closed = np.exp(-phi_test) / (2 * np.pi**2)
assert abs(flux_k / flux_closed - 1) < 1e-5

# ---- Number variance of a free-fermion stream, from the correlation matrix
# A ring of right-moving modes; energy rises linearly with wave number k > 0.
sites = 65536
k = (np.arange(sites) + 0.5) * 2 * np.pi / sites
edge_occupation = 0.3
shift = np.log(1 / edge_occupation - 1)
energy = 20 * np.minimum(k, np.pi) / np.pi
occupation = np.where(k < np.pi, fermi(energy + shift), 0.0)
correlation = np.fft.ifft(occupation)


def segment_variance(length):
    d = np.arange(1, length)
    pairs = length * abs(correlation[0])**2
    pairs += 2 * np.sum((length - d) * abs(correlation[1:length])**2)
    return length * correlation[0].real - pairs


variance_rate = (segment_variance(2000) - segment_variance(1000)) / 1000
slot_rate = quad(lambda q: fermi(20 * q / np.pi + shift)
                 * (1 - fermi(20 * q / np.pi + shift)) / (2 * np.pi),
                 0, np.pi, epsabs=1e-13)[0]
ring_ratio = variance_rate / slot_rate
assert abs(ring_ratio - 1) < 2e-3


# ---- Noise temperature from slot integrals and finite-difference conductance
def flux(mu, phi):
    return integrate(lambda x: x * fermi(phi + x - mu), 0, 60) / (2 * np.pi**2)


def count_variance(mu, phi):
    return integrate(lambda x: x * fermi(phi + x - mu)
                     * (1 - fermi(phi + x - mu)), 0, 60) / (2 * np.pi**2)


def conductance(v, phi, h=1e-3):
    return (flux(v + h, phi) - flux(v - h, phi)) / (2 * h)


def noise_ratio(v, phi):
    noise = 2 * (count_variance(v, phi) + count_variance(0.0, phi))
    return noise / (4 * conductance(v, phi))


def ideal_ratio(v):
    return 0.5 * (1 + np.exp(-v))


worst_ideal = max(abs(noise_ratio(v, 16.0) / ideal_ratio(v) - 1)
                  for v in (-2.0, 0.0, 1.0, 5.0))
assert worst_ideal < 1e-4
degenerate = noise_ratio(3.0, 1.0)
degenerate_rule = 0.5 * (1 + conductance(0.0, 1.0) / conductance(3.0, 1.0))
assert abs(degenerate / degenerate_rule - 1) < 1e-5
assert abs(noise_ratio(0.0, 1.0) - 1) < 1e-5
assert abs(degenerate - ideal_ratio(3.0)) > 0.02

# ---- Contrast: weakly transmitting linear tunnel junction (conductance 1)
for v in (0.5, 4.0):
    tunnel_noise = 2 * quad(lambda e: fermi(e - v) * (1 - fermi(e))
                            + fermi(e) * (1 - fermi(e - v)), -40, 45,
                            points=[0, v], epsabs=1e-11)[0]
    assert abs(tunnel_noise / 4 / (v / 2 / np.tanh(v / 2)) - 1) < 1e-7


# ---- Capacitor across the diode, fed by current in fractions of an electron
# step_u = e^2/(C theta); returned value is voltage variance / (theta/C).
def capacitor_variance(v0, parts, step_u=0.04):
    half = int(round(1.3 / step_u * parts))
    v = v0 + step_u / parts * np.arange(-half, half + 1)
    n = len(v)
    index = np.arange(n)
    generator = np.zeros((n, n))

    def add_jump(step, rate):
        start = index[(index + step >= 0) & (index + step < n)]
        generator[start + step, start] += rate[start]
        generator[start, start] -= rate[start]

    add_jump(1, np.full(n, parts * (np.exp(v0) - 1)))
    add_jump(-parts, np.exp(v - step_u / 2))
    add_jump(parts, np.ones(n))
    generator[-1] = 1.0
    right = np.zeros(n)
    right[-1] = 1.0
    p = np.linalg.solve(generator, right)
    mean = p @ v
    return p @ (v - mean)**2 / step_u


cap_zero = capacitor_variance(0.0, 1)
# The feed noise falls as 1/parts; linear extrapolation removes it.
cap_one = 2 * capacitor_variance(1.0, 10) - capacitor_variance(1.0, 5)
cap_five = 2 * capacitor_variance(5.0, 10) - capacitor_variance(5.0, 5)
for value, v in ((cap_zero, 0.0), (cap_one, 1.0), (cap_five, 5.0)):
    assert abs(value / ideal_ratio(v) - 1) < 0.01

# ---- Device example: rough values for nickel monosilicide on n-Si(100)
q, kB, hbar, m0 = sc.e, sc.k, sc.hbar, sc.m_e
T = 300.0
theta = kB * T / q                     # volts, numerically eV
barrier = 0.65                         # eV, effective value at zero bias
doping = 1e22                          # m^-3
area = 1e-10                           # m^2
layer = 1e-6                           # m, undepleted layer
mobility = 0.12                        # m^2/Vs
permittivity = 11.7 * sc.epsilon_0
m_long, m_trans = 0.98, 0.19
m_emission = 2 * m_trans + 4 * np.sqrt(m_long * m_trans)
richardson = m_emission * q * m0 * kB**2 / (2 * np.pi**2 * hbar**3)
I_s = area * richardson * T**2 * np.exp(-barrier / theta)
m_dos = (m_long * m_trans**2)**(1 / 3)
N_c = 12 * (m_dos * m0 * kB * T / (2 * np.pi * hbar**2))**1.5
V_bi = barrier - theta * np.log(N_c / doping)
R_series = layer / (q * mobility * doping * area)
r_zero = theta / I_s


def diode(V):
    current = I_s * np.expm1(V / theta)
    noise = 2 * q * (current + 2 * I_s)
    resistance = theta / (current + I_s)
    return current, resistance, noise, noise * resistance / (4 * kB)


# ---- Series resistance: circuit equations against the weighted average
def total_temperature(V):
    _, r, _, Tn = diode(V)
    return (r * Tn + R_series * T) / (r + R_series)


for V in (0.2, 0.3, 0.4):
    _, r, S_diode, _ = diode(V)
    circuit = np.array([[1 / r, -1.0], [1 / R_series, 1.0]])
    from_diode = np.linalg.solve(circuit, [-1.0, 0.0])[1]
    from_resistor = np.linalg.solve(circuit, [0.0, 1.0])[1]
    S_short = from_diode**2 * S_diode
    S_short += from_resistor**2 * 4 * kB * T / R_series
    T_circuit = S_short * (r + R_series) / (4 * kB)
    assert abs(T_circuit / total_temperature(V) - 1) < 1e-9
best = minimize_scalar(total_temperature, bounds=(0.05, 0.35),
                       method="bounded", options={"xatol": 1e-7})
V_best_formula = -0.5 * theta * np.log(R_series / r_zero)
T_best_formula = T / 2 * (1 + 2 * np.sqrt(R_series / r_zero))
assert abs(best.x - V_best_formula) < 1e-3
assert abs(best.fun / T_best_formula - 1) < 1e-4


# ---- Image-force lowering of the barrier
def max_field(V):
    return np.sqrt(2 * q * doping * (V_bi - V - theta) / permittivity)


def lowering(V):
    return np.sqrt(q * max_field(V) / (4 * np.pi * permittivity))


def image_saturation(V):
    return I_s * np.exp((lowering(V) - lowering(0.0)) / theta)


def image_current(V):
    return image_saturation(V) * np.expm1(V / theta)


def image_temperature(V, h=1e-5):
    g = (image_current(V + h) - image_current(V - h)) / (2 * h)
    return 2 * q * image_saturation(V) * (np.exp(V / theta) + 1) / (4 * kB * g)


V_work = 0.2
n_image = 1 / (1 - lowering(V_work) / (4 * (V_bi - V_work - theta)))
assert abs(image_temperature(0.0) / T - 1) < 1e-5
assert abs(image_temperature(V_work) / (n_image * T / 2) - 1) < 2e-3

# ---- Tunnelling below the top of a parabolic depletion barrier (WKB)
m_tunnel = m_trans * m0                # light normal mass: upper estimate
E00 = hbar / 2 * np.sqrt(doping / (m_tunnel * permittivity))  # volts


def wkb_exponent(fraction, height):
    return height / E00 * (np.sqrt(1 - fraction)
                           - fraction * np.arccosh(1 / np.sqrt(fraction)))


height_work = V_bi - V_work
width = np.sqrt(2 * permittivity * height_work / (q * doping))
wkb_direct = 2 * width / hbar * quad(
    lambda s: np.sqrt(2 * m_tunnel * q * height_work
                      * max((1 - s)**2 - 0.5, 0.0)), 0, 1 - np.sqrt(0.5))[0]
assert abs(wkb_direct / wkb_exponent(0.5, height_work) - 1) < 1e-5


def tunnel_share(V):
    height = V_bi - V
    return quad(lambda y: np.exp(y / theta - wkb_exponent(1 - y / height,
                height)) / theta, 0, height, epsabs=1e-11, limit=300)[0]


h = 1e-3
log_slope = (np.log1p(tunnel_share(V_work + h))
             - np.log1p(tunnel_share(V_work - h))) / (2 * h)
n_tunnel = 1 / (1 + theta * log_slope)

# ---- Sizes of other neglected effects
m_cond = 3 / (1 / m_long + 2 / m_trans) * m0
speed = np.sqrt(8 * kB * T / (np.pi * m_cond))
free_path = speed * mobility * m_cond / q
thermal_layer = theta / max_field(V_work)
top_occupation = fermi((barrier - V_work) / theta)
n_intrinsic, hole_diffusion = 1e16, 1.2e-3     # rough, m^-3 and m^2/s
hole_ratio = (q * area * n_intrinsic**2 * hole_diffusion
              / (doping * layer) / I_s)
power = V_work * diode(V_work)[0]
heating = power / (4 * 150.0 * np.sqrt(area / np.pi))  # 150 W/(m K), rough
transit_frequency = speed / (2 * np.pi * width)

print(f"ring variance / slot formula: {ring_ratio:.5f}")
print(f"largest relative error, ideal Tn test: {worst_ideal:.1e}")
print(f"degenerate test (phi=theta, V=3 theta) Tn/T: {degenerate:.4f}")
print(f"nondegenerate formula there, Tn/T: {ideal_ratio(3.0):.4f}")
print(f"capacitor variance*C/theta, V=0: {cap_zero:.4f}")
print(f"capacitor variance*C/theta, V=theta: {cap_one:.4f}")
print(f"capacitor variance*C/theta, V=5 theta: {cap_five:.4f}")
print(f"formula Tn/T at V=theta, 5 theta: {ideal_ratio(1.0):.4f},"
      f" {ideal_ratio(5.0):.4f}")
print(f"inputs: T={T:.0f} K, barrier={barrier:.2f} eV,"
      f" doping={doping/1e6:.0e} cm^-3")
print(f"inputs: area={area*1e12:.0f} um^2, layer={layer*1e9:.0f} nm,"
      f" mobility={mobility*1e4:.0f} cm2/Vs")
print(f"inputs: Si masses {m_long}, {m_trans} m0; rel. permittivity"
      f" {permittivity/sc.epsilon_0:.1f}")
print(f"thermal energy: {theta:.5f} eV")
print(f"emission mass (all valleys): {m_emission:.3f} m0")
print(f"Richardson constant: {richardson/1e4:.1f} A/(cm2 K2)")
print(f"saturation current: {I_s*1e9:.4f} nA")
print(f"zero-bias resistance: {r_zero/1e6:.2f} Mohm")
print(f"built-in voltage: {V_bi:.3f} V")
print("V (V) | I (nA) | r (ohm) | sqrt S (fA/sqrt Hz) | Tn (K)")
for V in (-0.1, 0.0, 0.025, 0.05, 0.1, 0.2, 0.3):
    current, r, S, Tn = diode(V)
    print(f"{V:.3f} | {current*1e9:.5g} | {r:.4g} |"
          f" {np.sqrt(S)*1e15:.4g} | {Tn:.2f}")
print(f"linear tunnel junction Tn at 0.2 V:"
      f" {T*V_work/(2*theta)/np.tanh(V_work/(2*theta)):.0f} K")
print(f"series resistance: {R_series:.1f} ohm")
print(f"Tn with series resistance, 0.2 V: {total_temperature(0.2):.2f} K")
print(f"Tn with series resistance, 0.3 V: {total_temperature(0.3):.2f} K")
print(f"Tn with series resistance, 0.4 V: {total_temperature(0.4):.2f} K")
print(f"lowest Tn: {best.fun:.2f} K at {best.x:.3f} V")
print(f"small-R formula: {T_best_formula:.2f} K at {V_best_formula:.3f} V")
print("neglected effects, at 0.2 V unless stated:")
print(f"image-force lowering: {lowering(V_work):.4f} eV")
print(f"image-force ideality factor: {n_image:.4f}")
print(f"Tn with image force: {image_temperature(V_work):.2f} K")
print(f"Tn with image force, zero bias: {image_temperature(0.0):.2f} K")
print(f"tunnelling energy E00: {E00:.5f} eV")
print(f"tunnel/thermionic flux, WKB upper: {tunnel_share(V_work):.3f}")
print(f"ideality factor from tunnelling: {n_tunnel:.4f}")
print(f"Tn with tunnelling alone: {n_tunnel*diode(V_work)[3]:.2f} K")
print(f"occupation at barrier top: {top_occupation:.1e}")
print(f"mean free path: {free_path*1e9:.0f} nm; layer of kT drop:"
      f" {thermal_layer*1e9:.1f} nm")
print(f"hole/electron saturation current: {hole_ratio:.1e}")
print(f"peak field at zero bias: {max_field(0.0)/1e8:.4f} MV/cm")
print(f"self-heating: {heating:.1e} K")
print(f"depletion width: {width*1e9:.0f} nm; transit frequency:"
      f" {transit_frequency/1e9:.0f} GHz")
print(f"frequency with h f = kB T: {kB*T/sc.h/1e12:.2f} THz")
print("OK")
```

Running it gives:

```
ring variance / slot formula: 1.00042
largest relative error, ideal Tn test: 2.1e-07
degenerate test (phi=theta, V=3 theta) Tn/T: 0.5736
nondegenerate formula there, Tn/T: 0.5249
capacitor variance*C/theta, V=0: 1.0000
capacitor variance*C/theta, V=theta: 0.6839
capacitor variance*C/theta, V=5 theta: 0.5050
formula Tn/T at V=theta, 5 theta: 0.6839, 0.5034
inputs: T=300 K, barrier=0.65 eV, doping=1e+16 cm^-3
inputs: area=100 um^2, layer=1000 nm, mobility=1200 cm2/Vs
inputs: Si masses 0.98, 0.19 m0; rel. permittivity 11.7
thermal energy: 0.02585 eV
emission mass (all valleys): 2.106 m0
Richardson constant: 253.1 A/(cm2 K2)
saturation current: 0.2742 nA
zero-bias resistance: 94.30 Mohm
built-in voltage: 0.445 V
V (V) | I (nA) | r (ohm) | sqrt S (fA/sqrt Hz) | Tn (K)
-0.100 | -0.26843 | 4.513e+09 | 9.47 | 7328.23
0.000 | 0 | 9.43e+07 | 13.26 | 300.00
0.025 | 0.44692 | 3.585e+07 | 17.86 | 207.03
0.050 | 1.6224 | 1.363e+07 | 26.37 | 171.68
0.100 | 12.846 | 1.97e+06 | 65.51 | 153.13
0.200 | 627.57 | 4.118e+04 | 448.6 | 150.07
0.300 | 30045 | 860.4 | 3103 | 150.00
linear tunnel junction Tn at 0.2 V: 1161 K
series resistance: 52.0 ohm
Tn with series resistance, 0.2 V: 150.25 K
Tn with series resistance, 0.3 V: 158.55 K
Tn with series resistance, 0.4 V: 261.47 K
lowest Tn: 150.22 K at 0.186 V
small-R formula: 150.22 K at 0.186 V
neglected effects, at 0.2 V unless stated:
image-force lowering: 0.0179 eV
image-force ideality factor: 1.0209
Tn with image force: 153.20 K
Tn with image force, zero bias: 300.00 K
tunnelling energy E00: 0.00125 eV
tunnel/thermionic flux, WKB upper: 0.427
ideality factor from tunnelling: 1.0140
Tn with tunnelling alone: 152.16 K
occupation at barrier top: 2.8e-08
mean free path: 37 nm; layer of kT drop: 9.9 nm
hole/electron saturation current: 7.0e-07
peak field at zero bias: 0.0360 MV/cm
self-heating: 3.7e-05 K
depletion width: 178 nm; transit frequency: 189 GHz
frequency with h f = kB T: 6.25 THz
OK
```
